# The oxide wedge around a fast-oxidising AlGaAs layer

## A front twice as fast as its neighbours

Take a very thin fast layer between two thick slow layers, all exposed at the edge $x=0$ of an etched mesa. Oxidation starts at the edge at time $t=0$. In the fast layer the front advances at $v_f$, and in the slow layers at $v_s=v_f/2$, equally in every direction.

After a time $t$ the tip of the oxide is at $x=v_ft=2v_st$. The point where the fast layer meets the edge has been oxidised since $t=0$, so oxidation spreading from it into a slow layer has covered a circular sector of radius $v_st$. Points further along the fast layer were reached later and are centres of smaller circles. Halfway to the tip, the radius is half as large and so is the distance to the tip. All the circles therefore touch one straight line through the tip.

The radius drawn to the point of contact is perpendicular to that line. In the right triangle formed by the tip, the first centre and the contact point, the hypotenuse is $2v_st$ and the side opposite the angle at the tip is $v_st$. The sine of the angle is $1/2$, and the angle is $30^\circ$. Ahead of the flat fronts that enter the slow layers directly from the edge, the oxide has the form of a wedge with this angle on each side of the fast layer.

## The model and the claim

Let the fast layer have thickness $h$, and let $d\ge0$ be the distance into a slow layer from its interface with the fast layer. The assumptions are:

- Each front is reaction-limited: its speed is fixed by the material and temperature, not by the supply of oxidant through the oxide already formed.
- The speed along the front normal is the same for all orientations.
- The interfaces are sharp, and $v_s<v_f$.
- Volume change and stress do not move the boundaries or alter the speeds.

Here $v_f$ is the speed in the embedded layer, which may differ from that in a thick film of the same composition. With the speed ratio

$$s=\frac{v_s}{v_f}<1,$$

the claim is that each flank of the wedge makes an angle $\theta$ with the layer plane, where

$$\boxed{\sin\theta=s=\frac{v_s}{v_f}}.$$

In the frame of the advancing tip, each flank stays on a fixed straight line, along which the wedge lengthens until it spans the slow layer. The tip is blunt, with the width $h$ of the fast layer, so the straight flanks start at the two interfaces.

## First derivation: a shape that travels with the tip

Suppose that a flank has settled into a shape that moves along $x$ at speed $v_f$ without changing. Its height can then depend on $x$ and $t$ only through the distance behind the tip,

$$y=v_ft-x,\qquad d=f(y),\qquad f(0)=0.$$

The condition $f(0)=0$ says that the flank starts at the interface at the tip.

To find the normal speed, write the flank as the zero level of

$$G(x,d,t)=d-f(v_ft-x).$$

A point that stays on the moving front satisfies $G=0$ at all times, so its velocity $\mathbf u$ obeys $\partial_tG+\mathbf u\cdot\nabla G=0$. The unit normal pointing into the unoxidised material is $\nabla G/|\nabla G|$, because $G$ increases with $d$. The normal speed is therefore

$$v_n=\mathbf u\cdot\frac{\nabla G}{|\nabla G|}=-\frac{\partial_tG}{|\nabla G|}.$$

By the chain rule, $\partial_tG=-v_ff'$, $\partial_xG=f'$ and $\partial_dG=1$. Hence

$$v_n=\frac{v_ff'}{\sqrt{1+f'^2}}.$$

The slope of the flank is $f'=\tan\theta$, and $\tan\theta/\sqrt{1+\tan^2\theta}=\sin\theta$ for $0\le\theta<90^\circ$. The material requires $v_n=v_s$, so

$$v_f\sin\theta=v_s .$$

The right side is constant, so the slope is the same at every $y$ and the flank is straight:

$$d=y\tan\theta,\qquad \tan\theta=\frac{s}{\sqrt{1-s^2}} .$$

At a fixed $x$, the height grows at the rate $v_f\tan\theta=v_s/\cos\theta$, which exceeds $v_s$. The front advances along its tilted normal, and a vertical line cuts the successive fronts at a larger spacing than the normal does. Purely vertical growth at $v_s$ for the time $y/v_f$ would give $d=sy$, and hence a tangent law, $\tan\theta=s$. That is a different material model, treated below.

## Second derivation: the first arrival of oxidation

This derivation starts from the exposed edge and does not assume a steady shape. Let $T(x,d)$ be the time at which oxidation reaches a point. Under the stated assumptions it is the shortest travel time from any point of the edge, with speed $v_f$ in the fast layer and $v_s$ in the slow ones. The front at time $t$ is the curve $T=t$.

**A path through the fast layer.** Let oxidation run along the interface to $x'$ and then go straight to $(x,d)$ in the slow layer. The time is

$$\tau(x')=\frac{x'}{v_f}+\frac{\sqrt{(x-x')^2+d^2}}{v_s}.$$

Its derivative is

$$\frac{d\tau}{dx'}=\frac1{v_f}-\frac{x-x'}{v_s\sqrt{(x-x')^2+d^2}} .$$

Setting this to zero gives

$$\frac{x-x'}{\sqrt{(x-x')^2+d^2}}=\frac{v_s}{v_f}=s=\sin\theta .$$

Here $\theta$ is defined by $\sin\theta=s$; that it is also the flank angle has yet to be shown. The ray leaves the interface at angle $\theta$ from the interface normal, so

$$x-x'=d\tan\theta,\qquad \sqrt{(x-x')^2+d^2}=\frac d{\cos\theta}.$$

The second derivative, $d^2/\{v_s[(x-x')^2+d^2]^{3/2}\}$, is positive for $d>0$, so this is a minimum. Substitution gives the wedge time

$$T_w=\frac{x-d\tan\theta}{v_f}+\frac{d}{v_s\cos\theta}.$$

Since $1/v_f=\sin\theta/v_s$, the two terms in $d$ combine as

$$\frac d{v_s}\left(\frac1{\cos\theta}-\frac{\sin^2\theta}{\cos\theta}\right)=\frac{d\cos\theta}{v_s},$$

and therefore

$$T_w=\frac{x}{v_f}+\frac{d\cos\theta}{v_s}.$$

**No path is faster.** Oxidation can also enter a slow layer directly from the edge, which takes $x/v_s$ along a straight line. To exclude anything better, define $\varphi=x/v_f$ in the fast layer and $\varphi=x/v_f+d\cos\theta/v_s$ in the slow layers. This function is continuous. In the fast layer $|\nabla\varphi|=1/v_f$, and in a slow layer

$$|\nabla\varphi|=\sqrt{\frac{\sin^2\theta}{v_s^2}+\frac{\cos^2\theta}{v_s^2}}=\frac1{v_s}.$$

Along any path, $\varphi$ can thus rise by no more than the time spent. A path that starts on the fast part of the edge, where $\varphi=0$, takes at least $\varphi$ at its end point. A path that starts on a slow part and first meets the fast layer at $x_1$ has already taken at least $x_1/v_s$. This exceeds or equals $x_1/v_f$, the value of $\varphi$ there, so the whole path again takes at least $\varphi$. A path that never meets the fast layer takes at least $x/v_s$. In a slow layer, therefore,

$$T=\min\left(\frac{x}{v_f}+\frac{d\cos\theta}{v_s},\ \frac{x}{v_s}\right),$$

provided that the first time can be realised wherever it is the smaller. That needs $x'\ge0$, or $x\ge d\tan\theta$. The first time is the smaller when $x(1-s)>d\cos\theta$. With $\cos^2\theta=(1-s)(1+s)$ this reads

$$x>\frac{d(1+s)}{\cos\theta},$$

which is stricter than $x\ge d\tan\theta=ds/\cos\theta$. The condition is met. In the fast layer the same argument gives $T=x/v_f$, so its front stays flat.

**The flank.** Setting $T_w=t$ and multiplying by $v_f=v_s/\sin\theta$ gives

$$x+\frac{d\cos\theta}{\sin\theta}=v_ft\quad\Longrightarrow\quad d=(v_ft-x)\tan\theta .$$

This is the straight flank of the first derivation, now obtained from the initial condition.

**Where the wedge ends.** In a thick slow layer the flank meets the flat front that started at the mesa edge. Putting $x=v_st$ into the flank equation gives the junction height

$$d_j=(v_f-v_s)t\tan\theta=\frac{v_st(1-s)}{\cos\theta},$$

because $v_f\tan\theta=v_s/\cos\theta$. The junction height grows in proportion to time. If the slow layer has thickness $b$ and borders a material that does not oxidise, the straight rays used above stay inside the layer, and the arrival times are unchanged. The wedge spans the layer when $d_j=b$, that is, at

$$t_b=\frac{b\cos\theta}{v_s(1-s)} .$$

From then on its length along $x$ is fixed at $b/\tan\theta$, and the slow layer is fully oxidised behind it.

**Two limits.** For $s\ll1$, $\theta\approx s$ and the wedge is a long needle. As $s\to1$, $\theta\to90^\circ$, while $d_j=v_st\sqrt{(1-s)/(1+s)}\to0$: the flank becomes steep, but it occupies a vanishing height, and the whole front becomes flat. For $s>1$ the roles are exchanged: the outer layers lead, flanks with $\sin\theta=1/s$ grow into the central layer from both interfaces, and once they meet its front is a notch rather than a leading wedge.

A numerical solution of $|\nabla T|=1/v$ on a grid, given the speeds and the exposed edge, tests the law at large angles. For $s=0.3$, $0.5$ and $0.7$ it gives half-angles of $17.46^\circ$, $30.00^\circ$ and $44.43^\circ$, equal to the sine law at this precision. The tangent law would give $16.70^\circ$, $26.57^\circ$ and $34.99^\circ$.

## What each derivation assumes

The first derivation assumes a steady shape and uses a local balance of speeds. It does not show that the shape forms, or how far it extends. In return, the balance needs only the speeds at the place considered. If the slow layers above and below have different speeds $v_1$ and $v_2$, both below $v_f$, the two flanks have $\sin\theta_1=v_1/v_f$ and $\sin\theta_2=v_2/v_f$.

The second derivation assumes speeds that are constant in time and a given exposed edge. It then yields the complete front, the junction and the time $t_b$. Both derivations use isotropy: the first in setting $v_n=v_s$ at any tilt, the second in giving every straight ray in the slow layer the speed $v_s$.

The local method shows what happens without isotropy. Let oxidation from a point in the slow layer spread as an ellipse, at speed $v_x$ along the layers and $v_z$ across them. After unit time its boundary is $(v_x\cos\alpha,\ v_z\sin\alpha)$. A flat front with unit normal $(\sin\theta,\cos\theta)$ advances by the furthest reach of this ellipse along the normal. The maximum over $\alpha$ of $v_x\sin\theta\cos\alpha+v_z\cos\theta\sin\alpha$ is

$$v_n=\sqrt{v_x^2\sin^2\theta+v_z^2\cos^2\theta}.$$

Equating $v_n$ to $v_f\sin\theta$, squaring and collecting terms gives $(v_f^2-v_x^2)\sin^2\theta=v_z^2\cos^2\theta$, or

$$\tan\theta=\frac{v_z}{\sqrt{v_f^2-v_x^2}},\qquad v_x<v_f .$$

For $v_x=v_z=v_s$ this is $\tan\theta=s/\sqrt{1-s^2}$, the sine law. For $v_x=0$ it is $\tan\theta=v_z/v_f$, the tangent law. The tangent law thus describes a slow layer that oxidises only across its thickness.

## Worked example

Take $v_f=1000$ nm/min, $v_s=50$ nm/min, $h=50$ nm, a slow layer of $b=200$ nm on each side, and an oxidation time of 10 min at 700 K. Then

$$s=\frac{50}{1000}=0.050,\qquad \theta=\arcsin0.050=2.87^\circ,$$

and the full angle between the flanks is $5.73^\circ$. The tip is at $1000\times10=10\,000$ nm. With $\tan\theta=0.05006$, the flank height 1000 nm behind the tip is $1000\times0.05006=50.1$ nm, and 3000 nm behind it is 150.2 nm. A numerical search for the fastest path gives the same two heights.

The wedge reaches the far face of the slow layer at a distance

$$\frac{b}{\tan\theta}=\frac{200}{0.05006}=3995\ \text{nm}\approx4.0\ \mu\text{m}$$

behind the tip. At these speeds the tapered region is thus about 20 times as long as the slow layer is thick. In this model the thickness of the fast layer matters only through its effect on $v_f$.

With $\cos\theta=0.99875$, the time for the wedge to span the slow layer is

$$t_b=\frac{200\times0.99875}{50\times0.95}=4.21\ \text{min}.$$

The wedge is therefore fully developed at 10 min. In a much thicker slow layer, the flat front from the edge would then be at 500 nm, and the junction would lie at $500\times0.95/0.99875=475.6$ nm from the interface. Since this exceeds 200 nm, the actual slow layer has no such junction left.

At this small ratio the sine and tangent laws differ by 0.13% in slope, so a measured angle of this size could hardly distinguish them.

## When oxidant supply matters

Oxidant must diffuse through the oxide to the front. Let $c$ be its concentration relative to that at the edge, and let both front speeds be proportional to the local $c$. The oxides of the fast and slow layers are assumed to have the same diffusivity and to take up the same amount of oxidant per unit volume. At the tip the speeds are $cv_f$ and $cv_s$, their ratio is still $s$, and the sine law holds there. Further back the flank changes.

Let $\ell$ be the oxidant diffusivity divided by the reaction velocity of the fast layer, and let the tip be at $x=L$. The reaction velocity is the amount of oxidant consumed per unit front area and unit time, divided by the oxidant concentration at the front; it is not the front speed $v_f$. For a linear concentration profile, the diffusive flux equals the consumption at the tip when

$$\frac{1-c_L}{L}=\frac{c_L}{\ell}\quad\Longrightarrow\quad c_L=\frac1{1+L/\ell},\qquad c(x)=1-\frac{x}{L+\ell}.$$

The flanks consume oxidant too, but this hardly bends the profile. If a wedge of fixed shape moves at speed $u$, the oxide area beyond a fixed section of height $H$ grows at the rate $uH$. The oxidant needed beyond the section is proportional to $uH$ and passes through the height $H$, so the flux density is independent of $H$. The flanks see more oxidant than the tip does, and this bends them. The bent shape found below depends only on the distance behind the tip, so it is such a fixed shape, and the linear profile is consistent with it. What remains approximate is that $c$ is taken as uniform across the height of the oxide and as steady at each instant.

The tip moves as $dL/dt=v_fc_L$. Integration from $L=0$ gives

$$L+\frac{L^2}{2\ell}=v_ft .$$

For small slopes, the flank at fixed $x$ grows at $v_sc(x)$ from the moment the tip passes. Using $dt=(1+L'/\ell)\,dL'/v_f$,

$$d=s\int_x^L\left(1-\frac{x}{L'+\ell}\right)\frac{L'+\ell}{\ell}\,dL'
=\frac s\ell\int_x^L(L'-x+\ell)\,dL' .$$

With $y=L-x$ the integral is $y^2/2+\ell y$. Replacing $s$ by $\tan\theta$, a relative change of order $s^2$, restores the straight flank for $\ell\to\infty$:

$$d\approx\tan\theta\left(y+\frac{y^2}{2\ell}\right).$$

At fixed $x$ the flank grows at about $v_sc(x)$ while the tip advances at $v_fc_L$. Behind the tip $c(x)>c_L$, so the flank gains more height per unit of tip advance than it would with a uniform concentration, and it bends outward.

Take $\ell=50\,000$ nm as a rough assumed value. Reaching 10 000 nm then takes $10+1=11$ min instead of 10 min. At this same tip position, the wedge length across 200 nm falls from 3995 to 3847 nm, or by 3.7%. Time-stepping the front with the linear profile, but without the small-slope approximation, also gives 3847 nm. The linear profile gives $c_L=0.833$. A diffusion calculation with flank consumption on a wedge held straight gives $c_L=0.829$. The difference arises because a straight flank does not match a concentration that rises behind the tip; for the bent flank the flux argument above applies and the profile stays linear.

## Real AlGaAs layers

The example resembles the wet oxidation of a buried, aluminium-rich AlGaAs layer used to form a laser aperture. A temperature near 700 K and a fast front of the order of a micrometre per minute are roughly typical. The speed ratio depends strongly on the aluminium fractions, and 0.05 is a round choice. Slow layers of 200 nm are thick compared with a quarter-wave layer in a mirror for wavelengths near 0.9 μm, which is roughly 65 to 75 nm thick. Real layers can depart from every assumption of the model. The following shifts come from assumed inputs, each changed alone from the $2.87^\circ$ case:

- If the embedded fast layer is 20% slower than the value used for $v_f$, the angle is $3.58^\circ$, a rise of 25%.
- If the slow layer oxidises 20% more slowly across the layers than along them, with the lateral speed held fixed, the angle is $2.29^\circ$.
- If the activation energy of the slow front exceeds that of the fast one by 0.4 eV, a furnace 5 K hotter gives $3.00^\circ$.
- If the oxide contracts by 5% in thickness after the front has passed, the visible angle between the flank and the interface with the fast layer is $2.72^\circ$.

A graded interface acts differently. Suppose that the speed within a 10 nm grade lies between $v_s$ and $v_f$. Treating the grade as wholly slow or wholly fast brackets the true arrival times, and the two flanks are 10 nm apart in height. Along $x$ this is $10/0.05006\approx200$ nm, which bounds the shift of the flank. The angle beyond the grade is unchanged.

For these inputs, a 20% change in the embedded-layer speed or in the vertical speed of the slow layer alters the taper length more than oxidant supply does. This order rests on the assumed $\ell$: with $\ell=5000$ nm, the formula for the bent flank gives a taper about 23% shorter than the straight one, which is comparable with the effects of those 20% changes. The size of the supply effect also rests on the equal diffusivity assumed for the two oxides. If the oxide of the slow layer passes oxidant less easily, the thin fast-layer oxide must carry more of the supply for the flanks, and the taper shortens further, by roughly 9% instead of 3.7% for a tenfold lower diffusivity at $\ell=50\,000$ nm. When $v_x$ and $v_z$ are both much smaller than $v_f$, the taper length is nearly $bv_f/v_z$, so its prediction is only as good as the knowledge of this speed ratio in the actual layer stack. The remaining values are in the numerical output.

## Numbers as computed

```
Grid solution of the front equation (half-angles in degrees)
  speed ratio 0.3: grid 17.46, sine law 17.46, tangent law 16.70
    largest arrival-time error: 0.36 slow-cell times
  speed ratio 0.5: grid 30.00, sine law 30.00, tangent law 26.57
    largest arrival-time error: 0.35 slow-cell times
  speed ratio 0.7: grid 44.43, sine law 44.43, tangent law 34.99
    largest arrival-time error: 0.29 slow-cell times
Worked example
  fast speed 1000 nm/min, slow speed 50 nm/min
  fast layer 50 nm, each slow layer 200 nm
  time 10 min, temperature 700 K
  speed ratio s = 0.050
  half-angle, sine law: 2.866 deg = 0.05002 rad
  half-angle, path search: 2.866 deg
  full angle between flanks: 5.732 deg
  tan(theta) = 0.05006, cos(theta) = 0.99875
  tip position: 10000 nm
  flank height 1000 nm behind tip: 50.06 nm
  flank height 3000 nm behind tip: 150.19 nm
  wedge length across slow layer: 3995 nm
  flat edge front in slow layer: 500 nm
  junction height if slow layer were thick: 475.6 nm
  time for wedge to span slow layer: 4.21 min
Neglected effects, from rough assumed inputs
  transport length ell: 50000 nm
  relative oxidant at tip: line 0.8333, with flanks 0.8293
  time to same depth with transport: 11.00 min
  wedge length with transport: formula 3847 nm, stepped 3847 nm
  largest error of bent-flank formula: 0.01 %
  oxidant drop across slow layer, order s*b/ell: 2.0e-04
  half-angle, vertical slow speed 20 % lower: 2.293 deg
  half-angle, embedded fast layer 20 % slower: 3.583 deg
  activation energy, slow minus fast: 0.4 eV
  half-angle at 5 K higher: 3.004 deg
  half-angle after 5 % thickness contraction: 2.723 deg
  10 nm graded interface: flank shifts along x by at most 200 nm
```
